# Dielectric-Stack Screening for Two-Dimensional Channels: Stable Sweeps and Reciprocity

## One oxide on a gate

An oxide of thickness $d$ and permittivity $\varepsilon$ lies on a grounded metal at $z=0$, with vacuum above it. A charge at height $z'$ varies as $e^{i\mathbf q\cdot\mathbf r}$ in the plane, with $q>0$. Let $G(z,z')$ be the potential at $z$, with the charge amplitude divided by $\varepsilon_0$ set to one.

Put the charge on the oxide surface. Inside the oxide the potential obeys $\phi''=q^2\phi$ and vanishes at the metal, so $\phi\propto\sinh qz$. In vacuum it decays as $e^{-qz}$. The charge makes $\varepsilon\phi'$ fall by one across the surface, hence $\phi(d)\,(\varepsilon q\coth qd+q)=1$. At a height $h<d$,

$$G(h,d)=\frac{\sinh qh}{\sinh qd}\,\frac{1}{\varepsilon q\coth qd+q}=\frac{\sinh qh}{q(\varepsilon\cosh qd+\sinh qd)}.$$

Now put the charge at $h$ and observe at the surface. With $a=q(d-h)$, the solution that joins the vacuum decay and equals one at the surface has, at $h$, the potential $\cosh a+\varepsilon^{-1}\sinh a$ and the upward displacement $-\varepsilon\phi'=q(\varepsilon\sinh a+\cosh a)$. The jump condition at $h$, followed by division by that potential to reach the surface, gives

$$G(d,h)=\frac{1}{\varepsilon q\coth qh\,(\cosh a+\varepsilon^{-1}\sinh a)+q(\varepsilon\sinh a+\cosh a)}.$$

Multiply numerator and denominator by $\sinh qh$. The addition theorems turn the denominator into $q(\varepsilon\cosh qd+\sinh qd)$, so $G(d,h)=G(h,d)$. Two different calculations agree: this is reciprocity.

The same formula shows a numerical hazard. For $d=300$ nm and $q=3\ \mathrm{nm}^{-1}$, $qd=900$. Double precision cannot hold $\cosh 900$, although $\coth 900$ is harmless.

## What the setting means

A program that screens interactions in a two-dimensional material by its surroundings asks for a stack: layer thicknesses, permittivities, the media at both ends, and the planes of source and observation. It then solves

$$-(\varepsilon_\perp G')'+\varepsilon_\parallel q^2G+\sum_n s_n\,\delta(z-z_n)\,G=\delta(z-z').$$

Here $\varepsilon_\parallel$ and $\varepsilon_\perp$ are the positive static permittivities in and across the plane, constant within each layer. The coefficients $s_n\ge0$ describe polarizable sheets. The model is local and linear, and uniform in the plane. Two like elementary charges have the interaction

$$W(q;z,z')=\frac{e^2}{\varepsilon_0}\,G(q;z,z').$$

With lengths in nm, $G$ is in nm and $W$ in eV nm².

**Layers.** Define $F=\varepsilon_\perp\phi'$. Away from charges and sheets the equation reads $\phi'=F/\varepsilon_\perp$ and $F'=\varepsilon_\parallel q^2\phi$. Both $\phi$ and $F$ are therefore continuous at an interface. Eliminating $F$ gives $\phi''=\kappa^2\phi$, and the natural constants are

$$\kappa=q\sqrt{\varepsilon_\parallel/\varepsilon_\perp},\qquad Y=\varepsilon_\perp\kappa=q\sqrt{\varepsilon_\parallel\varepsilon_\perp}.$$

The solution with given values at the bottom of a layer is $\phi=\phi_0\cosh\kappa z+(F_0/Y)\sinh\kappa z$. Differentiating it and multiplying by $\varepsilon_\perp$ gives $F$, so across thickness $d$

$$\begin{pmatrix}\phi\\F\end{pmatrix}_{\rm top}=\begin{pmatrix}\cosh\kappa d&\sinh\kappa d/Y\\Y\sinh\kappa d&\cosh\kappa d\end{pmatrix}\begin{pmatrix}\phi\\F\end{pmatrix}_{\rm bottom}.$$

The determinant is $\cosh^2\kappa d-\sinh^2\kappa d=1$.

**Sheets.** Integrating the equation across a sheet leaves $\phi$ continuous and raises $F$ by $s\phi$. A layer of vanishing thickness $\tau$ with $\varepsilon_\parallel\tau=\chi$ held fixed raises $F$ by $q^2\varepsilon_\parallel\tau\phi$, while its potential drop $\tau F/\varepsilon_\perp$ vanishes. Hence $s=q^2\chi$. If the sheet is added to a vacuum gap that is already in the stack, $\chi$ must contain the excess $(\varepsilon_\parallel-1)\tau$.

## Two sweeps with the exponential removed

With $t=e^{-2\kappa d}$, the layer matrix is

$$e^{\kappa d}\,\frac12\begin{pmatrix}1+t&(1-t)/Y\\Y(1-t)&1+t\end{pmatrix}.$$

Apply the bounded matrix, and add $\kappa d$ to a stored logarithm. For thin layers, evaluate $1-t$ with a function made for $e^x-1$, since direct subtraction loses digits.

Start the upward sweep with the solution that decays into the bottom half-space. It varies as $e^{\kappa z}$, so its vector is $(1,Y_{\rm bottom})$. At a grounded metal use $(0,1)$. For the downward sweep take the vector $(\phi,-F)$. Reversing the axis gives the same layer and sheet matrices, and an open top starts from $(1,Y_{\rm top})$.

After each layer divide the vector by its potential and add the logarithm of that potential to the stored one. What remains is $(1,A)$, where $A$ is flux divided by potential. Dividing the two rows of the matrix product gives the rule

$$A_{\rm out}=Y\,\frac{Y(1-t)+A(1+t)}{Y(1+t)+A(1-t)},$$

where $A$ on the right includes any sheet at the entry plane. For a thick layer $t\to0$ and $A_{\rm out}\to Y$: the sweep forgets what lies behind the layer. This tells which distant layers matter at a given $q$.

At a source plane $n$, $F$ is $A_{\rm up}G$ just below and $-A_{\rm down}G$ just above, and its jump is $s_nG-1$. Therefore

$$G(n,n)=\frac1{A_{\rm up}(n)+A_{\rm down}(n)+s_n}.$$

For a plane $m$ below $n$ the potential follows the upward solution, and for $m$ above $n$ the downward one:

$$G(m,n)=G(n,n)\begin{cases}u_{\rm up}(m)/u_{\rm up}(n),&m<n,\\u_{\rm down}(m)/u_{\rm down}(n),&m>n.\end{cases}$$

The ratios come from differences of stored logarithms. If $G$ itself is too small for the number format, keep $\ln G$.

## Why the direction matters

Both sweeps run in the direction in which their solution grows. Their vectors and matrices have no negative entries, so the recursion adds non-negative numbers and rounding errors are not magnified by subtraction. The stored logarithm is a sum of size about $\sum\kappa d$. Its absolute rounding error, which is a relative error of $G$, grows with that depth and with the number of layers crossed, at worst linearly in each, and not exponentially.

Scaling by itself does not give this protection. Send a decaying solution $(1,-Y)$ through one scaled layer. Its potential is

$$\tfrac12e^{\kappa d}\,[(1+t)-(1-t)]=e^{\kappa d}\,t=e^{-\kappa d}.$$

The bracket must produce $2t$ from two numbers near one. With unit rounding $u\approx10^{-16}$, the relative error can reach the order of $u/t=u\,e^{2\kappa d}$, though a single rounding may happen to be smaller. At $\kappa d=5$ the computed error was $1.3\times10^{-13}$. At $\kappa d=30$ it was 1.0, so no correct digit was left.

One-way shooting meets the same subtraction. It starts at the gate, adds the source on the way up, and chooses the amplitude of the homogeneous solution to satisfy the top condition. If $D=\int\kappa\,dz$ from source to observation above it, two terms of order $e^{D}$ must cancel to leave one of order $e^{-D}$. The estimated relative error is $u\,e^{2D}$. A target error $\delta$ therefore requires roughly

$$D<\tfrac12\ln(\delta/u).$$

For $\delta=10^{-6}$ this is $D\approx11.5$, far below the depth at which numbers overflow.

## Reciprocity, and what it can detect

The quantity

$$Q=F_{\rm up}u_{\rm down}-u_{\rm up}F_{\rm down}$$

is the same at every height. In a layer its derivative is

$$Q'=\varepsilon_\parallel q^2u_{\rm up}u_{\rm down}+\frac{F_{\rm up}F_{\rm down}}{\varepsilon_\perp}-\frac{F_{\rm up}F_{\rm down}}{\varepsilon_\perp}-\varepsilon_\parallel q^2u_{\rm up}u_{\rm down}=0.$$

At a sheet the two added terms, $s\,u_{\rm up}u_{\rm down}$ each, cancel. At plane $n$, $Q=u_{\rm up}u_{\rm down}(A_{\rm up}+A_{\rm down}+s_n)$, so $G(n,n)=u_{\rm up}(n)u_{\rm down}(n)/Q$. For $m<n$ both orders of the planes then give

$$G(m,n)=G(n,m)=\frac{u_{\rm up}(m)\,u_{\rm down}(n)}{Q}.$$

To use this as a check, calculate the two orders separately, each with the admittances at its own source plane. Filling one half of a table from the other would test nothing.

Choose planes in different materials. Suppose an implementation wrongly makes $\phi'$ continuous instead of $F$. Then $F$ is multiplied at each interface by the ratio of the new $\varepsilon_\perp$ to the old, and $Q$ becomes proportional to the local $\varepsilon_\perp$. The two orders then differ by

$$\frac{G(m,n)}{G(n,m)}=\frac{Q_m}{Q_n}=\frac{\varepsilon_\perp(m)}{\varepsilon_\perp(n)}.$$

For a plane in SiO₂ and one in the MoS₂ slab of the example below, the faulty calculation gave 0.65, which is $3.9/6.0$. Two planes in the same material would have hidden the fault.

Reciprocity does not prove that the input is right. Exchanging $\varepsilon_\parallel$ and $\varepsilon_\perp$ describes another valid stack, which is also reciprocal. In the example at $q=0.5\ \mathrm{nm}^{-1}$ this exchange raised $G$ between interface and channel by 475%. It leaves every $Y$ unchanged but lowers $\kappa$ in the hBN and MoS₂, so the potential decays less on its way to the channel.

## A worked stack

The example is in the regime of an encapsulated MoS₂ transistor. From the grounded gate upward it has 300 nm SiO₂, 5 nm hBN, 0.65 nm MoS₂, 10 nm hBN, and vacuum. The pairs $(\varepsilon_\parallel,\varepsilon_\perp)$ are $(3.9,3.9)$ for SiO₂, $(6.9,3.8)$ for hBN and $(15,6)$ for MoS₂. All are rough typical values. The source is at the SiO₂/hBN interface, and the observation plane is the middle of the MoS₂.

At $q=0.5\ \mathrm{nm}^{-1}$ the sweeps give $A_{\rm up}=1.95000$ and $A_{\rm down}=2.56148\ \mathrm{nm}^{-1}$ at the interface. The first equals $Y$ of SiO₂ to the digits shown, so the gate is invisible at this $q$. The downward solution falls by the factor 0.0227405 from interface to channel:

$$G(\text{channel},\text{interface})=\frac{0.0227405}{1.95000+2.56148}=0.0050406\ \mathrm{nm}.$$

With the source in the channel, the admittances are 3.30386 and $3.30445\ \mathrm{nm}^{-1}$, and the upward solution falls by 0.0333097:

$$G(\text{interface},\text{channel})=\frac{0.0333097}{3.30386+3.30445}=0.0050406\ \mathrm{nm}.$$

No factor is shared between the two lines. Multiplication by $e^2/\varepsilon_0=18.0951$ eV nm gives $W=0.0912$ eV nm².

A finite-element solution of the differential equation at this $q$, with a grid spacing of 0.005 nm and with the vacuum cut off after 60 nm, differed from the sweeps by at most $8.8\times10^{-6}$ relative to them. Reciprocity was also tested on 200 random stacks of 12 layers, with thicknesses from 0.1 to 1000 nm, permittivities from 1 to 100, and two sheets each. The deepest had $\sum\kappa d=4.8\times10^4$. The largest difference in $\ln G$ between the two orders was $7.3\times10^{-12}$.

For one-way shooting, place the source 50 nm inside the oxide. The layer constants give $D\approx57q$ to the channel, with $q$ in nm⁻¹. At $q=0.2$ the estimate $u\,e^{2D}$ is about $10^{-6}$, and the error found, relative to the two-sweep result, was $8.4\times10^{-7}$. At $q=0.4$ the error was $1.7\times10^4$. At $q=3$ the calculation overflowed.

## Choosing ends and wave numbers

Take first a stack whose sheets, if any, have $s=q^2\chi$. As $q\to0$ above a grounded gate with an open top, $F'$ vanishes in the layers and no flux leaves upward. The unit flux between gate and source gives a potential that rises by $d/\varepsilon_\perp$ per layer, and it is constant above the source. Thus

$$G\to\sum\frac{d}{\varepsilon_\perp},$$

summed from the gate to the lower of the two planes. Here the sum is $300/3.9=76.9$ nm, and the sweeps reproduce it at $q=10^{-9}\ \mathrm{nm}^{-1}$. Without a gate, two open ends give $G\to1/(Y_{\rm bottom}+Y_{\rm top})$, which diverges as $1/q$. A program must not replace one limit by the other. Neither limit holds if a sheet keeps a finite $s$ at $q=0$, as mobile carriers do: $G$ at that sheet then stays below $1/s$.

The potential energy directly above a point charge, at zero lateral distance, is

$$U=\int\frac{d^2q}{(2\pi)^2}\,W(q)=\frac1{2\pi}\int_0^\infty q\,W(q)\,dq.$$

For a gated stack without mobile carriers the wave-number grid should resolve the change near $q\sim1/d$, here about $0.003\ \mathrm{nm}^{-1}$, if long-range potentials are wanted. The upper end is set by the decay between the planes. In the example without carriers, $q>1\ \mathrm{nm}^{-1}$ supplies only 0.05% of $U$. If both planes coincide, $G\to1/(2Y)$ at large $q$ inside a layer, $qW$ tends to a constant, and the integral for $U$ diverges. A charge of finite extent in the plane is then required. Spreading it only in height makes $W$ fall as $1/q^2$, which still leaves a logarithmic divergence.

Treating the gate as metal is safe when the field hardly reaches it. Replacing it by undoped silicon of permittivity 11.7 changed $W$ by 0.16% at $q=0.01\ \mathrm{nm}^{-1}$, with the rest of the stack fixed. At $q=0.003\ \mathrm{nm}^{-1}$, where more of the field reaches the gate, the change was 14%.

## Carriers and double counting

The stack so far contains no mobile carriers. In linear response an energy $W$ at the channel changes their density by $-\Pi W$. The induced charge enters the equation as a sheet with $s=(e^2/\varepsilon_0)\Pi$. For a parabolic band of degeneracy $g$ and mass $m$, first-order perturbation theory gives

$$\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{|\mathbf k+\mathbf q|}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}.$$

The substitution $\mathbf k\to-\mathbf k-\mathbf q$ makes the two terms equal as principal values. The energy difference is $\hbar^2(q^2+2kq\cos\theta)/2m$. The principal value of the angular integral of $1/(q^2+2kq\cos\theta)$ is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. Setting $k=\tfrac12q\sin\alpha$ leaves

$$\Pi(q)=\frac{gm}{2\pi\hbar^2}\int_0^{\pi/2}\sin\alpha\,f\!\left(\tfrac12q\sin\alpha\right)d\alpha.$$

Take $10^{12}\ \mathrm{cm}^{-2}$ carriers at 300 K, with $m=0.5\,m_e$ and $g=4$. At $q=0.5\ \mathrm{nm}^{-1}$, $s=5.98\ \mathrm{nm}^{-1}$, and without carriers $G(\text{channel},\text{channel})=0.1513$ nm. The total potential is the bare one minus the response to itself, $G_{\rm scr}=G_0-G(\text{channel},\text{channel})\,s\,G_{\rm scr}$, so

$$\frac{W_{\rm scr}}{W_0}=\frac1{1+5.98\times0.1513}=0.525.$$

At $q=0.01\ \mathrm{nm}^{-1}$ the reduction is much stronger, from 296 to 2.54 eV nm². The potential energy $U$ falls from 47.5 to 6.9 meV.

This decides what to enter. If the electronic-structure calculation itself includes the polarization of the monolayer or its carriers, leave that part out of the stack, or it screens twice. If it does not, include both when the total static potential is wanted.

## Reading the result for a device

The layer sequence is that of a laboratory back-gated device. A 300 nm oxide is far thicker than the gate dielectric of a scaled transistor, where the metal end would act at much larger $q$. Of the physical approximations tested in this example, the neglect of carriers matters most: it changes $U$ by a factor of about seven. The bare energy is $1.8\,kT$ and the screened one $0.27\,kT$, so linearizing the carrier response is reasonable here but would be doubtful for a closer charge. The formula for $\Pi$ also treats the carriers as independent particles in a mean potential. At their mean spacing of 10 nm two of them repel with an energy of about $1.4\,kT$ before the other carriers screen it, so correlations between them, left out here, may change the screened value noticeably. A real interface holds many charges, and their potentials overlap if they lie close enough together; the value of $U$ is for one isolated charge and is not a mobility.

The description of the monolayer sets a second limit. At $q=0.5\ \mathrm{nm}^{-1}$, replacing the MoS₂ slab by a sheet of the same in-plane excess polarizability in a vacuum gap of equal width lowers $W$ by 19%. Averaging over a cosine-squared channel density, instead of taking the mid-plane, changes it by 0.4%. Both figures are for the stack without carriers. With carriers they grow to about 28% and 4%, because the self term $G(\text{channel},\text{channel})$ also depends on both choices. Refining the charge profile is thus of little use here until the dielectric description of the monolayer is settled. The remaining values are in the numerical output.

## Numbers as computed

```
Stack from gate up: thickness nm, e_par, e_perp
  SiO2: 300.00, 3.9, 3.9
  hBN below: 5.00, 6.9, 3.8
  MoS2: 0.65, 15.0, 6.0
  hBN above: 10.00, 6.9, 3.8
e^2/eps0 = 18.0951 eV nm; T = 300 K
kT = 25.852 meV
Worked q = 0.5 1/nm; kappa (1/nm) and Y (1/nm):
  SiO2: 0.50000, 1.95000
  hBN: 0.67376, 2.56027
  MoS2: 0.79057, 4.74342
A_up, A_down at interface: 1.950000, 2.561477 1/nm
A_up, A_down at channel: 3.303856, 3.304449 1/nm
u_down(channel)/u_down(interface) = 0.0227405
u_up(interface)/u_up(channel) = 0.0333097
G(channel,interface) = 0.005040580 nm
G(interface,channel) = 0.005040580 nm
q (1/nm), bare W, carrier-screened W (eV nm^2):
  0.01, 2.96151e+02, 2.54082e+00
  0.10, 9.69226e+00, 1.28388e+00
  0.50, 9.12099e-02, 4.78786e-02
  3.00, 1.69512e-10, 1.67739e-10
q->0: G = 76.9231 nm; series sum = 76.9231 nm
Largest log mismatch, example: 5.7e-14
Largest log mismatch, random stacks: 7.3e-12
Largest total depth, random stacks: 4.76e+04
Largest relative difference from elements: 8.8e-06
Largest log error vs high precision: 3.9e-14
One-way shooting, oxide charge 50 nm deep: q (1/nm), rel. error
  0.05, 7.7e-14
  0.10, 6.5e-12
  0.20, 8.4e-07
  0.40, 1.7e+04
One-way shooting overflows at q = 3 1/nm: True
Scaled, wrong direction, depth 5: rel. error 1.3e-13
Scaled, wrong direction, depth 30: rel. error 1.0e+00
Slope fault: G(oxide,channel)/G(channel,oxide) = 0.65000
Swapped permittivities: G changes by 475.21 %
Carriers: 1.0e+12 1/cm^2, mass 0.5 m_e
Density of states = 4.1773 1/(eV nm^2); mu = -60.31 meV
Carrier s at worked q = 5.9807 1/nm; G_self = 0.151325 nm
Screened/bare W at worked q = 0.5249
Potential energy above charge, bare: 47.520 meV
Same, carrier-screened: 6.863 meV
Bare and screened over kT: 1.838, 0.265
Share of bare value from q > 1 1/nm: 0.051 %
Channel thickness changes W by 0.432 %
Sheet in vacuum gap changes W by -18.86 %
Undoped Si gate, q = 0.01 1/nm: W changes 0.163 %
```
